# Why Freezing Gallium 3d Widens the Semilocal Gap of GaN: a program that tests the result

```python
"""Why freezing Ga 3d widens the semilocal gap of zincblende GaN.

Result under test: in a fixed potential, with D the unhybridised Ga 3d
orbital and P the valence maximum found orthogonal to D, p-d coupling raises
the valence maximum by about
    delta = sqrt(Delta^2/4 + V^2) - Delta/2,
    Delta = <P|H|P> - <D|H|D>,   V = <P|H|D>,
while the zone-centre conduction minimum does not move. Freezing D removes
delta and widens the gap. The two-level delta bounds the full shift from above.
The crystal is solved here by a small self-consistent Kohn-Sham program.
Atomic units inside; eV, angstrom and nm in the output.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, qr
from scipy.optimize import brentq
from pyscf.pbc import gto
from pyscf.pbc.gto.pseudo import pp_int
from pyscf.dft import libxc

EV = const.value('Hartree energy in eV')
BOHR = const.value('Bohr radius') * 1e10
HC_NM = const.h * const.c / const.e * 1e9
A_ANG = 4.50
N_OCC = 9                      # doubly occupied bands: 18 valence electrons

BASIS = {
    'Ga': [[0, [x, 1.0]] for x in (2.0, 0.8, 0.3, 0.12)]
        + [[1, [x, 1.0]] for x in (2.0, 0.8, 0.3, 0.12)]
        + [[2, [x, 1.0]] for x in (13.0, 4.5, 1.5, 0.5)],
    'N': [[0, [x, 1.0]] for x in (5.0, 1.7, 0.55, 0.18)]
       + [[1, [x, 1.0]] for x in (5.0, 1.7, 0.55, 0.18)]}


class Crystal:
    """Integrals, real-space grid and symmetry tables of one GaN cell."""

    def __init__(self, n, a_ang):
        a = a_ang / BOHR
        lattice = a / 2 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
        tau = np.ones(3) * a / 4
        cell = gto.Cell()
        cell.unit = 'B'
        cell.a = lattice
        cell.atom = [['Ga', (0., 0., 0.)], ['N', tuple(tau)]]
        cell.basis = BASIS
        cell.pseudo = {'Ga': 'gth-pade-q13', 'N': 'gth-pade'}
        cell.mesh = [n] * 3
        cell.precision = 1e-7
        cell.verbose = 0
        cell.build(dump_input=False, parse_arg=False)
        self.n, self.vol = n, abs(np.linalg.det(lattice))
        self.w = self.vol / n**3
        # zone centre (for levels) and two special points (for the density)
        kpts = 2 * np.pi / a * np.array(
            [[0, 0, 0], [.25, .25, .25], [.75, .25, .25]])
        self.kweight = [0.0, 0.25, 0.75]
        index = np.indices((n, n, n)).reshape(3, -1)
        coords = np.ascontiguousarray((index.T / n) @ lattice)
        ao = cell.pbc_eval_gto('GTOval_sph', coords, kpts=kpts)
        self.ao = [np.ascontiguousarray(x) * np.sqrt(self.w) for x in ao]
        self.S = cell.pbc_intor('int1e_ovlp', hermi=1, kpts=kpts)
        kin = cell.pbc_intor('int1e_kin', hermi=1, kpts=kpts)
        nonlocal_pp = pp_int.get_pp_nl(cell, kpts)
        self.h0 = [t + v for t, v in zip(kin, nonlocal_pp)]
        self.X = []
        for S in self.S:
            s, u = eigh(S)
            keep = s > 1e-7
            self.X.append(u[:, keep] / np.sqrt(s[keep]))
        # the 24 tetrahedral operations permute the four Ga around one N
        corner = np.vstack([np.zeros(3, int), np.eye(3, dtype=int)])
        self.maps = []
        for p in itertools.permutations(range(4)):
            M = np.array([corner[p[j]] - corner[p[0]] for j in (1, 2, 3)]).T
            i = (M @ index) % n
            self.maps.append((i[0] * n + i[1]) * n + i[2])
        # reciprocal vectors, local pseudopotential, starting density
        f = np.fft.fftfreq(n, 1 / n)
        m = np.array(np.meshgrid(f, f, f, indexing='ij')).reshape(3, -1)
        self.G = (m.T @ (2 * np.pi * np.linalg.inv(lattice).T)).T
        G2 = (self.G**2).sum(0)
        self.coul = np.zeros_like(G2)
        self.coul[1:] = 4 * np.pi / G2[1:]
        phase = [np.ones(n**3), np.exp(-1j * (tau @ self.G))]
        vG = np.zeros(n**3, complex)
        for sym, Z, ph in zip(('Ga', 'N'), cell.atom_charges(), phase):
            r, _, c = cell._pseudo[sym][1:4]
            x2 = G2 * r * r
            poly = [1 + 0 * x2, 3 - x2, 15 - 10 * x2 + x2**2,
                    105 - 105 * x2 + 21 * x2**2 - x2**3]
            short = sum((ci * pi for ci, pi in zip(c, poly)), 0 * x2)
            vG += ph * np.exp(-x2 / 2) * (
                -Z * self.coul + (2 * np.pi)**1.5 * r**3 * short)
        vG[0] = 0               # a constant shift of all levels
        self.vloc = self.to_real(vG) / self.w
        guess = 10 * np.exp(-G2 / 8) + 8 * phase[1] * np.exp(-G2 / 3.2)
        self.guess = self.to_real(guess) / self.w
        self.d_index = np.array([
            np.arange(cell.ao_loc_nr()[i], cell.ao_loc_nr()[i] + 5)
            for i in range(cell.nbas) if cell.bas_angular(i) == 2])

    def to_real(self, fG):
        return np.fft.ifftn(fG.reshape([self.n] * 3)).real.ravel()

    def to_recip(self, f):
        return np.fft.fftn(f.reshape([self.n] * 3)).ravel()

    def symmetrize(self, f):
        return sum(f[t] for t in self.maps) / len(self.maps)

    def potential(self, rho, functional='lda'):
        rG = self.to_recip(rho)
        pos = np.maximum(rho, 1e-10)
        if functional == 'lda':
            vxc = libxc.eval_xc('lda,pw', pos, spin=0, deriv=1)[1][0]
        else:
            grad = np.array([self.to_real(1j * g * rG) for g in self.G])
            out = libxc.eval_xc('pbe,pbe', np.vstack([pos[None], grad]),
                                spin=0, deriv=1)[1]
            flux = 2 * out[1] * grad
            div = sum(1j * g * self.to_recip(q) for g, q in zip(self.G, flux))
            vxc = out[0] - self.to_real(div)
        return self.symmetrize(self.vloc + self.to_real(self.coul * rG) + vxc)

    def hamiltonian(self, v, k):
        ao = self.ao[k]
        H = self.h0[k] + ao.conj().T @ (v[:, None] * ao)
        return (H + H.conj().T) / 2

    def spaces(self, shape=None):
        """For each k: (frozen filled orbitals, space left to vary)."""
        result = []
        for S, X in zip(self.S, self.X):
            if shape is None:
                result.append((X[:, :0], X))
                continue
            D = np.zeros((len(S), 5))
            for m in range(5):
                D[self.d_index[:, m], m] = shape
            Q = qr(X.conj().T @ S @ D)[0]
            result.append((X @ Q[:, :5], X @ Q[:, 5:]))
        return result

    def density(self, v, spaces):
        rho = np.zeros(self.n**3)
        for k in (1, 2):
            core, free = spaces[k]
            H = free.conj().T @ self.hamiltonian(v, k) @ free
            c = eigh(H)[1][:, :N_OCC - core.shape[1]]
            psi = self.ao[k] @ np.hstack([core, free @ c])
            rho += 2 * self.kweight[k] * (abs(psi)**2).sum(1) / self.w
        return self.symmetrize(rho)

    def converge(self, spaces, rho):
        """Self-consistent density by residual-minimising mixing."""
        xs, rs = [], []
        for _ in range(40):
            v = self.potential(rho)
            res = self.density(v, spaces) - rho
            if self.w * abs(res).sum() < 5e-5:
                return rho, v
            xs, rs = (xs + [rho])[-7:], (rs + [res])[-7:]
            rho = rho + 0.5 * res
            if len(xs) > 1:
                dx = np.array([x - xs[-1] for x in xs[:-1]])
                dr = np.array([r - rs[-1] for r in rs[:-1]])
                g = np.linalg.lstsq(dr @ dr.T, -dr @ res, rcond=1e-13)[0]
                rho = rho + g @ (dx + 0.5 * dr)
        raise AssertionError('density did not converge')

    def d_shape(self, H):
        """Radial shape from the e-type d state, which cannot mix with N s,p."""
        z2 = self.d_index[:, 2]
        e, c = eigh(H[np.ix_(z2, z2)].real, self.S[0][np.ix_(z2, z2)].real)
        return e[0], c[:, 0]


def levels(H, space):
    """Valence maximum, conduction minimum, energies, vectors at zone centre."""
    core, free = space
    e, c = eigh(free.conj().T @ H @ free)
    top = N_OCC - core.shape[1]
    return e[top - 3:top].mean(), e[top], e, free @ c


def push(separation, coupling):
    return np.sqrt(separation**2 / 4 + coupling**2) - separation / 2


def widening(crystal, v):
    H = crystal.hamiltonian(v, 0)
    shape = crystal.d_shape(H)[1]
    full = levels(H, crystal.spaces()[0])
    froz = levels(H, crystal.spaces(shape)[0])
    return full[1] - full[0], (froz[1] - froz[0]) - (full[1] - full[0])


# ---- full calculation -------------------------------------------------------
gan = Crystal(35, A_ANG)
grid_error = abs(gan.ao[0].conj().T @ gan.ao[0] - gan.S[0]).max()
assert grid_error < 1e-3
all_free = gan.spaces()
rho, v = gan.converge(all_free, gan.guess)
assert abs(gan.w * rho.sum() - 18) < 1e-2
H = gan.hamiltonian(v, 0)
Ev, Ec, e_full, C_full = levels(H, all_free[0])
gap = Ec - Ev
assert gap > 0 and np.ptp(e_full[6:9]) * EV < 1e-3   # threefold maximum

# ---- freeze d in the same potential ----------------------------------------
e_doublet, shape = gan.d_shape(H)
assert abs(e_full - e_doublet).min() * EV < 1e-3     # e state is unmixed
frozen = gan.spaces(shape)
D, _ = frozen[0]
Ep, Ec_frozen, e_rest, C_rest = levels(H, frozen[0])
shift = Ev - Ep
gap_frozen = Ec_frozen - Ep
assert shift > 0
assert abs(Ec_frozen - Ec) * EV < 1e-3               # conduction edge stays

# ---- two-level model and elimination of all levels -------------------------
d_xy = D[:, 0]
Ed = (d_xy.conj() @ H @ d_xy).real
coupling = abs(C_rest.conj().T @ H @ d_xy)**2
V = np.sqrt(coupling[1:4].sum())
Delta = Ep - Ed
delta = push(Delta, V)
assert shift <= delta + 1e-6 and delta < 1.5 * shift
higher = np.arange(len(e_rest)) > 3
linked = higher & (coupling > 1e-9)


def elimination(E):
    return (E - Ed - V**2 / (E - Ep)
            - (coupling[linked] / (E - e_rest[linked])).sum())


root = brentq(elimination, Ep + 1e-7, e_rest[linked].min() - 1e-7, xtol=1e-12)
assert abs(root - Ev) * EV < 2e-3
Sigma = (coupling[linked] / (e_rest[linked] - Ev)).sum()

# ---- d weight, its derivative meaning, and the depth of the d shell --------
SD = gan.S[0] @ D
projector = SD @ SD.conj().T
weight = (abs(SD.conj().T @ C_full[:, 6:9])**2).sum() / 3
weight_two = delta / (Delta + 2 * delta)
step = 0.02 / EV
slope = (levels(H + step * projector, all_free[0])[0]
         - levels(H - step * projector, all_free[0])[0]) / (2 * step)
assert abs(slope - weight) < 1e-4
assert abs(weight_two - weight) < 0.5 * weight
deeper = 3.0 / EV
drop = Ev - levels(H - deeper * projector, all_free[0])[0]
drop_two = delta - push(Delta + deeper, V)
assert drop > 0 and abs(drop - drop_two) < 0.5 * drop

# ---- response of the density: self-consistent frozen calculation -----------
moved = gan.w * abs(gan.density(v, frozen) - rho).sum() / 2
rho_f, v_f = gan.converge(frozen, rho)
Ev_f, Ec_f = levels(gan.hamiltonian(v_f, 0), frozen[0])[:2]
gap_sc = Ec_f - Ev_f
assert gap_sc > gap

# ---- PBE potential on the same density, same frozen orbitals ---------------
H_pbe = gan.hamiltonian(gan.potential(rho, 'pbe'), 0)
pbe_full = levels(H_pbe, all_free[0])
pbe_froz = levels(H_pbe, frozen[0])
gap_pbe = pbe_full[1] - pbe_full[0]
wide_pbe = pbe_froz[1] - pbe_froz[0] - gap_pbe
assert wide_pbe > 0

# ---- coarser grid, and lattice expanded by 1 percent -----------------------
coarse = Crystal(27, A_ANG)
rho_c, v_c = coarse.converge(coarse.spaces(), coarse.guess)
gap_c, wide_c = widening(coarse, v_c)
assert abs(wide_c - shift) * EV < 0.05
large = Crystal(27, 1.01 * A_ANG)
v_l = large.converge(large.spaces(), rho_c * coarse.vol / large.vol)[1]
gap_l, wide_l = widening(large, v_l)


def show(label, value, unit='eV', digits=3):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


show('lattice constant', A_ANG, 'angstrom', 2)
show('basis functions per cell', len(H), '', 0)
show('grid points per cell edge', gan.n, '', 0)
print('FULL LDA CALCULATION, 3d free')
show('gap at zone centre', gap * EV)
show('absorption edge for that gap', HC_NM / (gap * EV), 'nm', 0)
show('unmixed e-type 3d level relative to valence max', (e_doublet - Ev) * EV)
print('3d FROZEN, SAME POTENTIAL')
show('gap', gap_frozen * EV)
show('absorption edge for that gap', HC_NM / (gap_frozen * EV), 'nm', 0)
show('fall of valence maximum on freezing', shift * EV)
show('change of conduction minimum', abs(Ec_frozen - Ec) * EV, 'eV', 6)
print('TWO-LEVEL MODEL')
show('separation Delta', Delta * EV)
show('coupling V', V * EV)
show('V^2/Delta', V**2 / Delta * EV)
show('two-level shift delta', delta * EV)
show('ratio two-level shift / full shift', delta / shift, '')
show('Sigma from higher levels', Sigma * EV)
show('shift from elimination of all levels', (root - Ep) * EV)
show('3d weight of valence max, full', 100 * weight, 'percent', 2)
show('3d weight, two-level', 100 * weight_two, 'percent', 2)
show('dE_v/dE_d by finite difference', 100 * slope, 'percent', 2)
print('SIZE OF NEGLECTED EFFECTS')
show('charge displaced on freezing, before response', moved, 'electrons', 4)
show('gap, 3d frozen, self-consistent', gap_sc * EV)
show('absorption edge for that gap', HC_NM / (gap_sc * EV), 'nm', 0)
show('widening, self-consistent', (gap_sc - gap) * EV)
show('imposed deepening of 3d shell', deeper * EV)
show('fall of valence max on deepening, full', drop * EV)
show('fall of valence max on deepening, two-level', drop_two * EV)
show('gap, PBE potential on LDA density', gap_pbe * EV)
show('widening, PBE potential on LDA density', wide_pbe * EV)
show('coarser grid, points per edge', coarse.n, '', 0)
show('gap on coarser grid', gap_c * EV)
show('widening on coarser grid', wide_c * EV)
show('gap change for 1 percent larger lattice', (gap_l - gap_c) * EV)
show('widening in the larger lattice', wide_l * EV)
print('OK')
```

It prints:

```
lattice constant: 4.50 angstrom
basis functions per cell: 52
grid points per cell edge: 35
FULL LDA CALCULATION, 3d free
gap at zone centre: 1.734 eV
absorption edge for that gap: 715 nm
unmixed e-type 3d level relative to valence max: -13.248 eV
3d FROZEN, SAME POTENTIAL
gap: 1.929 eV
absorption edge for that gap: 643 nm
fall of valence maximum on freezing: 0.195 eV
change of conduction minimum: 0.000000 eV
TWO-LEVEL MODEL
separation Delta: 13.193 eV
coupling V: 1.618 eV
V^2/Delta: 0.198 eV
two-level shift delta: 0.195 eV
ratio two-level shift / full shift: 1.001
Sigma from higher levels: 0.008 eV
shift from elimination of all levels: 0.195 eV
3d weight of valence max, full: 1.44 percent
3d weight, two-level: 1.44 percent
dE_v/dE_d by finite difference: 1.44 percent
SIZE OF NEGLECTED EFFECTS
charge displaced on freezing, before response: 0.0336 electrons
gap, 3d frozen, self-consistent: 1.919 eV
absorption edge for that gap: 646 nm
widening, self-consistent: 0.185 eV
imposed deepening of 3d shell: 3.000 eV
fall of valence max on deepening, full: 0.035 eV
fall of valence max on deepening, two-level: 0.035 eV
gap, PBE potential on LDA density: 2.129 eV
widening, PBE potential on LDA density: 0.158 eV
coarser grid, points per edge: 27
gap on coarser grid: 1.734 eV
widening on coarser grid: 0.196 eV
gap change for 1 percent larger lattice: -0.196 eV
widening in the larger lattice: 0.181 eV
OK
```
